# Germanium left in oxide touching a 1 percent silicon-germanium alloy

## Question

I am trying to work out which oxide survives on a silicon-germanium alloy at 1000 K. Silicon reduces germanium dioxide,

$$\mathrm{Si+GeO_2\rightleftharpoons SiO_2+Ge},$$

and I was given an exchange free energy of $-300$ kJ/mol. The alloy is described as "1 percent silicon-germanium", and I am to assume ideal mixing and find the equilibrium Ge-to-Si ratio in the oxide.

The reaction favours SiO₂, but if the alloy is 99 percent germanium, then germanium has a large advantage in numbers. I don't know how to weigh one against the other. I also can't tell whether the 1 percent is the composition before or after the reaction, or whether that matters. Does the oxygen pressure enter?

## Answer

**What the data mean.** I read "1 percent" as 1% Si in Ge, the case that worries you, and give the opposite reading as well. Let $x_{\rm Si}$ and $x_{\rm Ge}=1-x_{\rm Si}$ be the atomic fractions in the alloy, and $y_{\rm Si}$ and $y_{\rm Ge}=1-y_{\rm Si}$ the fractions of the oxide's cations. All four refer to the equilibrated interface. The given $\Delta G=-300$ kJ/mol is for one mole of the reaction as written, between pure components with the same structures as the two solutions.

**Chemical potentials.** Ideal mixing means that every arrangement of the two kinds of atom on the $N$ sites of a phase has the same energy, and that this energy is the sum of the pure-component values, with no heat of mixing. There are $N!/(n_1!\,n_2!)$ arrangements. Taking $k_B$ times the logarithm, with Stirling's approximation, and counting in moles gives

$$G_{\rm phase}=\sum_i n_i\left(\mu_i^\circ+RT\ln\frac{n_i}{N}\right),\qquad N=n_1+n_2 .$$

Differentiate with respect to $n_i$. The logarithms contribute the extra term

$$RT\sum_j n_j\frac{\partial}{\partial n_i}\ln\frac{n_j}{N}=RT\left(1-\sum_j\frac{n_j}{N}\right)=0,$$

so $\mu_i=\mu_i^\circ+RT\ln(n_i/N)$.

**Equilibrium.** Let the reaction advance by $d\xi$ moles. SiO₂ and Ge each gain $d\xi$, while Si and GeO₂ each lose it. At the minimum of $G$,

$$0=\frac{dG}{d\xi}=\mu_{\rm SiO_2}+\mu_{\rm Ge}-\mu_{\rm Si}-\mu_{\rm GeO_2}
=\Delta G+RT\ln\frac{y_{\rm Si}\,x_{\rm Ge}}{y_{\rm Ge}\,x_{\rm Si}} .$$

Solving for the ratio you want,

$$r\equiv\frac{y_{\rm Ge}}{y_{\rm Si}}=\frac{x_{\rm Ge}}{x_{\rm Si}}\,q,\qquad q=e^{\Delta G/RT}.$$

At a given alloy composition the oxygen pressure does not appear, because each dioxide unit holds one O₂ and the exchange neither releases nor consumes oxygen. The pressure is not free, however. If alloy, oxide and gas are all in equilibrium, $\mathrm{Si+O_2\rightleftharpoons SiO_2}$ ties it to the composition. With a formation free energy of about $-730$ kJ/mol for SiO₂ at 1000 K, $p_{\rm O_2}=(y_{\rm Si}/x_{\rm Si})\,e^{-730/8.3145}\approx7\times10^{-37}$ bar for 1% Si. With the given exchange energy, even pure Ge oxidizes above about $3\times10^{-23}$ bar, so no alloy is in equilibrium with an unlimited supply of ordinary oxygen, and the ratio then describes at most the buried interface. In such an ambient oxygen acts through the amounts: oxygen supplied from outside can oxidize more of the alloy's silicon, which lowers $x_{\rm Si}$ and raises $r$. The film examples below assume no such supply, so the amount of oxide is fixed.

**Numbers.** At 1000 K, $RT=8.3145$ kJ/mol, so $\Delta G/RT=-36.08$ and $q=2.14\times10^{-16}$. For 1% Si in Ge,

$$r=\frac{0.99}{0.01}\times2.14\times10^{-16}\approx2.1\times10^{-14}.$$

For 1% Ge in Si the prefactor is $1/99$, and $r\approx2.2\times10^{-18}$.

To weigh the two effects, express both as energies. Germanium's advantage in numbers is worth $RT\ln99\approx38$ kJ/mol, against 300 kJ/mol for the exchange. An oxide with equal amounts of Ge and Si needs $x_{\rm Ge}/x_{\rm Si}=1/q$, or $x_{\rm Si}\approx2\times10^{-16}$.

Numbers can win when the exchange is weak. With $\Delta G=-20$ kJ/mol and $x_{\rm Si}=0.01009$, the formula gives $r=98.1\,e^{-2.405}\approx8.9$: mostly germanium oxide, although the reaction still favours SiO₂.

### Before or after the reaction?

It can matter a great deal if the alloy is a thin film, because the oxide may then use up its silicon. Let there be $A$ alloy sites, $B$ oxide cation sites and $S$ silicon atoms per unit area, with all the silicon initially in the alloy. At equilibrium $k$ germanium atoms remain in the oxide and $s$ silicon atoms in the alloy. The oxide then holds $B-k$ silicon atoms, so conservation of silicon and the equilibrium law read

$$s=S-B+k,\qquad ks=q(B-k)(A-s).$$

Since $q$ is tiny, $k$ or $s$ must be small.

- If $S>B$, silicon is left over: $s\approx S-B$, and $r\approx q(A-s)/s$.
- If $S<B$, silicon runs out: $k\approx B-S$, so $r\approx(B-S)/S$. The equilibrium law then fixes the trace left in the alloy, $x_{\rm Si}\approx q/r$.

These approximations fail close to $S=B$. There $k=s$ and $k\approx\sqrt{qAB}$. For $A/B=100$ this is about $1.5\times10^{-7}B$, so the changeover is very sharp.

Take a 100 nm alloy film that starts with 1% Si, under pure GeO₂. I use rough densities of $4.4\times10^{22}$ atoms/cm³ for the alloy and $2.1\times10^{22}$ formula units/cm³ for GeO₂. Then $A=4.4\times10^{17}$ cm⁻² and $S=4.4\times10^{15}$ cm⁻².

**1 nm of GeO₂.** Here $B=2.1\times10^{15}$ cm⁻², so $s\approx2.3\times10^{15}$ cm⁻². The alloy ends with $x_{\rm Si}=0.0052$, and $r=4.1\times10^{-14}$.

**5 nm of GeO₂.** Here $B=10.5\times10^{15}$ cm⁻², so

$$r\approx\frac{10.5-4.4}{4.4}\approx1.4,\qquad x_{\rm Si}\approx1.5\times10^{-16}.$$

The equilibrium constant is the same in both cases; the second film has simply run out of silicon. The dividing thickness follows from $S=B$:

$$100\ {\rm nm}\times0.01\times\frac{4.4}{2.1}\approx2.1\ {\rm nm}.$$

So $2.1\times10^{-14}$ is the answer if the alloy still contains 1% Si at the interface after equilibration, as it would with a large enough reservoir.

### How literally to take such a small ratio

With roughly $2.2\times10^{22}$ SiO₂ units per cm³, the ratio means about $5\times10^{8}$ Ge atoms per cm³ present as GeO₂. The oxide could hold germanium in other forms, which this model leaves out.

Consider neutral Ge atoms dissolved in the oxide, with one available site per formula unit. Let $E$ be the free energy, apart from the entropy of choosing a site, for moving one atom from pure Ge to such a site. For a small occupied fraction $y_d$, equality of chemical potentials gives

$$E+k_BT\ln y_d=k_BT\ln x_{\rm Ge}
\quad\Rightarrow\quad y_d=x_{\rm Ge}e^{-E/k_BT}.$$

Setting $y_d=r=(x_{\rm Ge}/x_{\rm Si})q$ and cancelling $x_{\rm Ge}$,

$$E=-k_BT\ln q-k_BT\ln\frac1{x_{\rm Si}}=3.11-0.40=2.71\ {\rm eV}.$$

If dissolving an atom costs less than this, dissolved germanium outnumbers the GeO₂ component. The ratio is therefore a statement about GeO₂, not a prediction of the total germanium content.

**Errors in the energy.** Making $\Delta G$ less negative by 10 kJ/mol multiplies $r$ by $e^{10/8.3145}=3.3$. The given value is a round figure: tabulated data for the crystalline oxides put the exchange nearer $-340$ to $-355$ kJ/mol at 1000 K, depending on the form of GeO₂, which would bring $r$ down to between $10^{-17}$ and $10^{-16}$ in order of magnitude. Keeping $\Delta G=-300$ kJ/mol but lowering the temperature to 900 K gives $r=3.8\times10^{-16}$. Holding $\Delta G$ fixed in this way neglects the entropy of the exchange.

**Non-ideal mixing.** A regular solution adds $\Omega n_1n_2/N$ to the free energy of a phase. Differentiating,

$$\mu_1^{\rm ex}=\Omega\left(\frac{n_2}{N}-\frac{n_1n_2}{N^2}\right)=\Omega f_2(1-f_1)=\Omega f_2^2,\qquad f_i=\frac{n_i}{N}.$$

Add these terms to the equilibrium condition, with $\Omega_a$ for the alloy and $\Omega_o$ for the oxide. The products contribute $\Omega_o y_{\rm Ge}^2+\Omega_a x_{\rm Si}^2$, and the reactants $\Omega_a x_{\rm Ge}^2+\Omega_o y_{\rm Si}^2$. With $y_{\rm Ge}\approx0$ and $y_{\rm Si}\approx1$, $r$ is multiplied by

$$\exp\left[-\frac{\Omega_a(x_{\rm Ge}^2-x_{\rm Si}^2)+\Omega_o}{RT}\right].$$

For trial values $\Omega_a=5$ and $\Omega_o=10$ kJ/mol, this is $e^{-14.9/8.3145}=0.17$, giving $r\approx3.5\times10^{-15}$. Positive interactions make dilute Si in the alloy and dilute GeO₂ in the oxide more reactive, so less germanium stays oxidized. Negative values would act the other way. For 1% Ge in Si the alloy term changes sign, and a positive $\Omega_a$ raises $r$. The power of ten is thus uncertain, but changes of this size do not alter the conclusion that SiO₂ dominates.

### Can a real film get there?

**Silicon supply.** While GeO₂ remains at the interface, the equilibrium silicon fraction in the adjoining alloy is nearly zero. Treat the interface as a perfect sink for silicon at initial concentration $C$ in a deep alloy. The diffusion profile is $C\,\mathrm{erf}(z/2\sqrt{Dt})$, with $z$ the depth into the alloy. Its slope at $z=0$ gives the flux $C\sqrt{D/\pi t}$, and integrating over time gives the amount delivered:

$$Q=2C\sqrt{\frac{Dt}{\pi}}\quad\Rightarrow\quad t=\frac{\pi}{D}\left(\frac{Q}{2C}\right)^2.$$

Converting 1 nm of GeO₂ needs $Q=2.1\times10^{15}$ cm⁻². With $C=4.4\times10^{20}$ cm⁻³ and a rough $D=10^{-15}$ cm²/s for Si in Ge at 1000 K, $t\approx1.8\times10^4$ s, or 5 h. Slow transport through the growing SiO₂ would lengthen this.

**Loss of monoxide.** Germanium can also leave by $\mathrm{Ge+GeO_2\rightleftharpoons2GeO(gas)}$. For an ideal gas, equilibrium requires $p^2\propto x_{\rm Ge}y_{\rm Ge}$. Relative to pure Ge under pure GeO₂ at the same temperature,

$$\frac{p}{p_{\rm pure}}=\sqrt{0.99\times2.1\times10^{-14}}\approx1.4\times10^{-7}.$$

Equilibration therefore lowers the driving pressure for this loss by a factor of about seven million. How much oxide is still lost depends on the absolute pressure and on how easily GeO escapes, which this ratio does not give. Loss as SiO, left out here, has a pressure of a few $10^{-6}$ Pa over the equilibrated pair, comparable to or larger than the remaining GeO pressure. The initial GeO₂ film has no such reduction. At 1000 K an uncapped film a few nanometres thick can evaporate as GeO long before the silicon arrives, so the supply time above applies only if a cap, or a gas already saturated with GeO, prevents the loss. A closed space alone is not enough: the GeO pressure over Ge and GeO₂ at 1000 K is tens of pascals or more, so a gas gap of the order of a centimetre takes up the whole 1 nm film.

**Comparison with practice.** Oxidation of silicon-rich SiGe is used to form SiO₂ while rejecting germanium into the alloy, in the direction this equilibrium predicts. An alloy with 1% Si holds far less silicon, so an ample supply cannot be taken for granted: in the film example, going from 1 to 5 nm of GeO₂ moves the final ratio from $4\times10^{-14}$ to 1.4. For a thin film or a short anneal, check the silicon budget and the diffusion time before using the equilibrium ratio.

The exchange energy is the one given in the question. The formation energy of SiO₂, the tabulated exchange energies, the absolute GeO and SiO pressures, the densities and the diffusivity are outside values or estimates, and the interaction parameters are trial values. The remaining results follow from the stated model with these inputs.
